# Why gradient and local energy are equal in a relaxed planar wall: test program

```python
"""
Result under test: for a relaxed planar ferroelectric wall on an infinite line,
    gradient energy G = integral (kappa/2) (dp/dx)^2 dx
equals
    excess local energy W = integral f(p) dx,
because stretching p(x) -> p(x/s) changes the energy to G/s + s*W.
Symbols: p = polarization / P0, x = coordinate along the wall normal (nm),
kappa = gradient stiffness (eV/nm), f = local energy above the wells (eV/nm^3),
U = barrier of f = U (1-p^2)^2, G and W in eV/nm^2.
The balance is also tested where a fixed length or a higher gradient alters it.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import erf

# Round illustrative parameters. Only P0 is typical of hafnium zirconium oxide
# films; U and kappa are not fitted to them. The uniform-switching field lies
# above usual film coercive fields, and the wall energy is not a hafnia value.
P0_uC = 25.0            # uC/cm^2
U = 0.30                # eV/nm^3
kappa = 0.15            # eV/nm
cell = 0.50             # nm, spacing of lattice planes
temperature = 358.0     # K
field_MV = 1.0          # MV/cm
eps_background = 30.0   # relative permittivity without the switching part

P0 = P0_uC * 1e-2                       # C/m^2
density_SI = const.e * 1e27             # J/m^3 in one eV/nm^3
area_mJ = const.e * 1e18 * 1e3          # mJ/m^2 in one eV/nm^2
well = U * Polynomial([1, 0, -1])**2
lopsided = well * Polynomial([1, 0.3, 0.2])


def parts(p, spacing, stiffness, local):
    """Gradient and local energy per area, summed over planes."""
    gradient = stiffness * np.sum(np.diff(p)**2) / (2 * spacing)
    return gradient, spacing * np.sum(local(p))


def relax(start, spacing, stiffness, local, pin=True):
    """Newton relaxation with fixed ends; pin holds the central plane at p=0.
    Without pin the profile is kept odd about the midpoint between planes."""
    p = start.copy()
    slope, curvature = local.deriv(), local.deriv(2)
    for _ in range(80):
        inner = p[1:-1]
        residual = (stiffness * (2 * inner - p[:-2] - p[2:]) / spacing
                    + spacing * slope(inner))
        bands = np.full((3, inner.size), -stiffness / spacing)
        bands[1] = 2 * stiffness / spacing + spacing * curvature(inner)
        if pin:
            k = inner.size // 2
            residual[k] = 0.0
            bands[1, k] = 1.0
            bands[0, k] = bands[0, k + 1] = 0.0
            bands[2, k] = bands[2, k - 1] = 0.0
        step = solve_banded((1, 1), bands, residual)
        if not pin:
            step = (step - step[::-1]) / 2
        p[1:-1] -= step
        if np.max(np.abs(step)) < 1e-9:
            return p
    raise RuntimeError("relaxation did not converge")


def tanh_start(x, width):
    p = np.tanh(x / width)
    p[0], p[-1] = -1.0, 1.0
    return p


# Relaxed continuum wall and a wall with wells that are not mirror images
h = 0.005
x = h * np.arange(-1000, 1001)
results = {}
for name, stiffness, local in (("main", kappa, well),
                               ("stiff", 2 * kappa, well),
                               ("lopsided", kappa, lopsided)):
    p = relax(tanh_start(x, np.sqrt(stiffness / (2 * U))), h, stiffness, local)
    G, W = parts(p, h, stiffness, local)
    assert abs(G / W - 1) < 1e-4          # grid error scales as h^2
    slope_density = stiffness / 2 * (np.diff(p) / h)**2
    local_density = (local(p[1:]) + local(p[:-1])) / 2
    assert np.max(np.abs(slope_density - local_density)) < 3e-4 * U
    area_integral = quad(lambda q: np.sqrt(2 * stiffness * max(local(q), 0)),
                         -1, 1)[0]
    assert abs((G + W) / area_integral - 1) < 1e-4
    results[name] = (p, G, W)
p_wall, G0, W0 = results["main"]
sigma = G0 + W0
middle = x.size // 2
delta = 2 * h / (p_wall[middle + 1] - p_wall[middle - 1])
assert abs(delta / np.sqrt(kappa / (2 * U)) - 1) < 1e-3
assert np.max(np.abs(p_wall - np.tanh(x / np.sqrt(kappa / (2 * U))))) < 1e-4
assert abs(sigma / (4 / 3 * np.sqrt(2 * kappa * U)) - 1) < 1e-4
G_stiff, W_stiff = results["stiff"][1:]
assert abs((G_stiff + W_stiff) / sigma - np.sqrt(2)) < 1e-3

# Actual stretching of the relaxed numerical profile
spline = CubicSpline(x, p_wall)
stretch_rows = []
for s in (0.8, 1.0, 1.25):
    stretched = spline(np.clip(x / s, x[0], x[-1]))
    Gs, Ws = parts(stretched, h, kappa, well)
    assert abs(Gs * s / G0 - 1) < 2e-4 and abs(Ws / (s * W0) - 1) < 2e-4
    stretch_rows.append((s, Gs, Ws))
assert stretch_rows[1][1] + stretch_rows[1][2] < min(
    stretch_rows[0][1] + stretch_rows[0][2],
    stretch_rows[2][1] + stretch_rows[2][2])


def trial_parts(profile, half_range, s):
    """Energy integrals of profile(x/s), with a numerical derivative."""
    d = 1e-5
    end = half_range * s

    def gradient(z):
        return kappa / 2 * ((profile((z + d) / s) - profile((z - d) / s))
                            / (2 * d))**2
    return (quad(gradient, -end, end)[0],
            quad(lambda z: well(profile(z / s)), -end, end)[0])


# Wrong shapes, improved by stretching alone
ramp_width = 2.0
trials = {"ramp": (lambda z: np.clip(2 * z / ramp_width, -1, 1),
                   ramp_width / 2),
          "erf": (erf, 5.0)}
trial_results = {}
for name, (profile, reach) in trials.items():
    Gt, Wt = trial_parts(profile, reach, 1.0)
    best = minimize_scalar(lambda s: sum(trial_parts(profile, reach, s)),
                           bounds=(0.2, 3.0), method="bounded",
                           options={"xatol": 1e-7})
    Gb, Wb = trial_parts(profile, reach, best.x)
    assert abs(best.x / np.sqrt(Gt / Wt) - 1) < 1e-4
    assert abs(best.fun / (2 * np.sqrt(Gt * Wt)) - 1) < 1e-6
    assert abs(Gb / Wb - 1) < 3e-4
    assert best.fun > sigma
    trial_results[name] = (Gt, Wt, best.x, Gb, Wb, best.fun)

# A squared second derivative changes the balance to G + 3H = W
eta = 0.002                               # eV nm
z = np.linspace(0, 3, 401)
t = np.tanh(z / delta)
sech2 = 1 - t**2
guess = np.array([t, sech2 / delta, -2 * t * sech2 / delta**2,
                  (4 * t**2 - 2 * sech2) * sech2 / delta**3])
well_slope = well.deriv()
solution = solve_bvp(
    lambda _, y: np.vstack([y[1], y[2], y[3],
                            (kappa * y[2] - well_slope(y[0])) / eta]),
    lambda left, right: np.array([left[0], left[2], right[0] - 1, right[1]]),
    z, guess, tol=1e-7, max_nodes=20000)
assert solution.success
z_fine = np.linspace(0, 3, 6001)
y = solution.sol(z_fine)
G4 = 2 * simpson(kappa / 2 * y[1]**2, x=z_fine)
H4 = 2 * simpson(eta / 2 * y[2]**2, x=z_fine)
W4 = 2 * simpson(well(y[0]), x=z_fine)
assert abs((G4 + 3 * H4) / W4 - 1) < 1e-4
assert abs(G4 / W4 - 1) > 0.01


# Faces held at opposite polarization a fixed distance apart
def box_parts(length):
    grid = np.linspace(-length / 2, length / 2, 601)
    start = np.tanh(grid / delta) / np.tanh(length / (2 * delta))
    start[0], start[-1] = -1.0, 1.0
    step = grid[1] - grid[0]
    return parts(relax(start, step, kappa, well), step, kappa, well)


box = 1.5
G_box, W_box = box_parts(box)
dL = 1e-3
box_slope = (sum(box_parts(box + dL)) - sum(box_parts(box - dL))) / (2 * dL)
assert abs((G_box - W_box) / (-box * box_slope) - 1) < 1e-3
assert G_box > 1.01 * W_box


# Discrete lattice planes: wall centred between planes or on a plane
def lattice_wall(spacing, on_plane):
    count = int(round(5 / cell * max(1, cell / spacing)))
    if on_plane:
        places = spacing * np.arange(-count, count + 1)
    else:
        places = spacing * (np.arange(-count, count) + 0.5)
    return relax(tanh_start(places, delta), spacing, kappa, well, pin=on_plane)


def lowest_mode(p, spacing):
    inner = p[1:-1]
    off = np.full(inner.size - 1, -kappa / spacing)
    hessian = (np.diag(2 * kappa / spacing + spacing * well.deriv(2)(inner))
               + np.diag(off, 1) + np.diag(off, -1))
    return np.linalg.eigvalsh(hessian)[0]


p_between = lattice_wall(cell, False)
p_on = lattice_wall(cell, True)
G_between, W_between = parts(p_between, cell, kappa, well)
G_on, W_on = parts(p_on, cell, kappa, well)
assert lowest_mode(p_between, cell) > 0 > lowest_mode(p_on, cell)
lattice_barrier = G_on + W_on - G_between - W_between
assert lattice_barrier > 0
da = 1e-3
energies = []
for spacing in (cell - da, cell + da):
    moved = relax(p_between, spacing, kappa, well, pin=False)
    energies.append(sum(parts(moved, spacing, kappa, well)))
lattice_slope = (energies[1] - energies[0]) / (2 * da)
assert abs((G_between - W_between) / (-cell * lattice_slope) - 1) < 1e-3
G_half, W_half = parts(lattice_wall(cell / 2, False), cell / 2, kappa, well)
assert abs(G_half / W_half - 1) < 0.5 * abs(G_between / W_between - 1)

# Sizes of other neglected effects
thermal = const.k * temperature / const.e
cell_wall_energy = sigma * cell**2
field_difference = 2 * P0 * field_MV * 1e8 / density_SI
depolarizing = P0**2 / (2 * const.epsilon_0 * eps_background) / density_SI
q = np.linspace(0, 1.2, 12001)
polar_left = q[np.argmin(well(q) + depolarizing * q**2)]
assert polar_left == 0.0
q_inside = np.linspace(-1, 1, 20001)
coercive = np.max(well_slope(q_inside)) * density_SI / P0 / 1e8
gradient_SI = kappa * const.e * 1e9 / P0**2

print(f"polarization P0 = {P0_uC:.1f} uC/cm^2")
print(f"barrier U = {U:.2f} eV/nm^3")
print(f"stiffness kappa = {kappa:.2f} eV/nm")
print(f"gradient coefficient g = {gradient_SI:.2e} J m^3/C^2")
print(f"uniform-switching field of the model = {coercive:.2f} MV/cm")
print(f"wall half-width delta = {delta:.4f} nm")
print(f"relaxed G = {G0:.5f} eV/nm^2")
print(f"relaxed W = {W0:.5f} eV/nm^2")
print(f"wall energy = {sigma:.4f} eV/nm^2 = {sigma * area_mJ:.1f} mJ/m^2")
for s, Gs, Ws in stretch_rows:
    print(f"stretch {s:.2f}: G, W, sum = {Gs:.4f}, {Ws:.4f}, "
          f"{Gs + Ws:.4f} eV/nm^2")
print(f"doubled kappa: G, W = {G_stiff:.4f}, {W_stiff:.4f} eV/nm^2")
print("lopsided f: G, W = {:.5f}, {:.5f} eV/nm^2".format(
    *results["lopsided"][1:]))
Gt, Wt, s_best, Gb, Wb, E_best = trial_results["ramp"]
print(f"ramp full width = {ramp_width:.1f} nm")
print(f"ramp before: G, W, sum = {Gt:.4f}, {Wt:.4f}, {Gt + Wt:.4f} eV/nm^2")
print(f"ramp best stretch = {s_best:.4f} (no unit)")
print(f"ramp best full width = {s_best * ramp_width:.3f} nm")
print(f"ramp after: G, W, sum = {Gb:.4f}, {Wb:.4f}, {E_best:.4f} eV/nm^2")
print(f"ramp excess over relaxed wall = {100 * (E_best / sigma - 1):.1f} %")
print(f"second-gradient coefficient eta = {eta:.3f} eV nm")
print(f"with eta: G, H, W = {G4:.5f}, {H4:.5f}, {W4:.5f} eV/nm^2")
print(f"with eta: G + 3H = {G4 + 3 * H4:.5f} eV/nm^2")
print(f"held faces, distance = {box:.1f} nm")
print(f"held faces: G, W = {G_box:.4f}, {W_box:.4f} eV/nm^2")
print(f"held faces: -L dsigma/dL = {-box * box_slope:.4f} eV/nm^2")
print(f"lattice spacing = {cell:.2f} nm")
print(f"wall between planes: G, W, sum = {G_between:.4f}, {W_between:.4f}, "
      f"{G_between + W_between:.4f} eV/nm^2")
print(f"wall between planes: G/W = {G_between / W_between:.3f} (no unit)")
print(f"wall between planes: -a dsigma/da = {-cell * lattice_slope:.4f} "
      "eV/nm^2")
print(f"wall on a plane: G, W, sum = {G_on:.4f}, {W_on:.4f}, "
      f"{G_on + W_on:.4f} eV/nm^2")
print(f"lattice barrier to motion of a flat, relaxing wall = {lattice_barrier:.4f} eV/nm^2")
print(f"spacing {cell / 2:.2f} nm, between planes: G/W = "
      f"{G_half / W_half:.3f} (no unit)")
print(f"thermal energy at {temperature:.0f} K = {thermal:.4f} eV")
print(f"continuum wall energy on one cell area = {cell_wall_energy:.4f} eV")
print(f"domain energy difference at {field_MV:.1f} MV/cm = "
      f"{field_difference:.3f} eV/nm^3")
print(f"background permittivity = {eps_background:.0f} (relative)")
print(f"depolarizing energy for P along normal = {depolarizing:.3f} eV/nm^3")
print(f"uncompensated energy minimum at p = {polar_left:.2f} (no unit)")
print("all assertions hold")
```

Output:

```
polarization P0 = 25.0 uC/cm^2
barrier U = 0.30 eV/nm^3
stiffness kappa = 0.15 eV/nm
gradient coefficient g = 3.85e-10 J m^3/C^2
uniform-switching field of the model = 2.96 MV/cm
wall half-width delta = 0.5000 nm
relaxed G = 0.20000 eV/nm^2
relaxed W = 0.20000 eV/nm^2
wall energy = 0.4000 eV/nm^2 = 64.1 mJ/m^2
stretch 0.80: G, W, sum = 0.2500, 0.1600, 0.4100 eV/nm^2
stretch 1.00: G, W, sum = 0.2000, 0.2000, 0.4000 eV/nm^2
stretch 1.25: G, W, sum = 0.1600, 0.2500, 0.4100 eV/nm^2
doubled kappa: G, W = 0.2828, 0.2828 eV/nm^2
lopsided f: G, W = 0.20352, 0.20351 eV/nm^2
ramp full width = 2.0 nm
ramp before: G, W, sum = 0.1500, 0.3200, 0.4700 eV/nm^2
ramp best stretch = 0.6847 (no unit)
ramp best full width = 1.369 nm
ramp after: G, W, sum = 0.2191, 0.2191, 0.4382 eV/nm^2
ramp excess over relaxed wall = 9.5 %
second-gradient coefficient eta = 0.002 eV nm
with eta: G, H, W = 0.19004, 0.00688, 0.21068 eV/nm^2
with eta: G + 3H = 0.21068 eV/nm^2
held faces, distance = 1.5 nm
held faces: G, W = 0.2291, 0.1801 eV/nm^2
held faces: -L dsigma/dL = 0.0491 eV/nm^2
lattice spacing = 0.50 nm
wall between planes: G, W, sum = 0.2292, 0.1479, 0.3770 eV/nm^2
wall between planes: G/W = 1.550 (no unit)
wall between planes: -a dsigma/da = 0.0813 eV/nm^2
wall on a plane: G, W, sum = 0.1939, 0.1966, 0.3905 eV/nm^2
lattice barrier to motion of a flat, relaxing wall = 0.0134 eV/nm^2
spacing 0.25 nm, between planes: G/W = 1.037 (no unit)
thermal energy at 358 K = 0.0309 eV
continuum wall energy on one cell area = 0.1000 eV
domain energy difference at 1.0 MV/cm = 0.312 eV/nm^3
background permittivity = 30 (relative)
depolarizing energy for P along normal = 0.734 eV/nm^3
uncompensated energy minimum at p = 0.00 (no unit)
all assertions hold
```
